# Oxide Field Facing 4H-SiC: The Flat Limit and Its First Corrections: a numerical check

```python
# RESULT UNDER TEST: at a charge-free SiO2/4H-SiC interface the normal fields obey
#   F_ox = (eps_s / eps_ox) * F_s, so 3 MV/cm in SiC means about 7.5 MV/cm in SiO2.
# Symbols: F = field magnitude pointing from SiC to the gate, eps_s and eps_ox =
# relative permittivities, t = oxide thickness, N = donor density, W = depletion width.
# Independent road: minimise the electrostatic energy over the potential. Continuity
# of displacement is not imposed there. Internal units are SI.
import numpy as np
from scipy.linalg import solve_banded
from scipy.constants import e, epsilon_0 as eps0, m_e, h, hbar, k as kB, pi

MV = 1e8        # one MV/cm in V/m
nm = 1e-9
um = 1e-6
per_cm3 = 1e6
per_cm2 = 1e4

# Rough typical material values and chosen example parameters. eps_s holds for a field
# across the c axis, eps_c for one along it. Fields, doses, currents and times below use
# eps_s, except in the case of the tilted wafer normal.
eps_ox, eps_s, eps_c = 3.9, 9.7, 10.3
F_s, t, N = 3.0 * MV, 50 * nm, 5e16 * per_cm3
F_limit = 4.0 * MV
F_fast = 10.0 * MV


def minimise_energy(layers, bias, sheet=0.0, gate_radius=None):
    """Stationary point of the energy integral of eps*(dV/dx)^2/2 - rho*V.

    layers: (thickness, relative permittivity, charge density), gate side first.
    sheet: charge per area on the first internal boundary (planar case only).
    Returns the field in every cell, grouped by layer.
    """
    counts = [max(20, int(round(d / (0.5 * nm)))) for d, _, _ in layers]
    step = np.concatenate([np.full(n, L[0] / n) for n, L in zip(counts, layers)])
    eps = np.concatenate([np.full(n, L[1] * eps0) for n, L in zip(counts, layers)])
    rho = np.concatenate([np.full(n, L[2]) for n, L in zip(counts, layers)])
    middle = np.cumsum(step) - step / 2
    weight = np.ones_like(step) if gate_radius is None else gate_radius + middle
    stiff = eps * weight / step
    load = np.zeros(len(step) + 1)
    load[:-1] += rho * weight * step / 2
    load[1:] += rho * weight * step / 2
    load[counts[0]] += sheet
    rhs = load[1:-1].copy()
    rhs[-1] += stiff[-1] * bias
    band = np.zeros((3, len(rhs)))
    band[1] = stiff[:-1] + stiff[1:]
    band[0, 1:] = -stiff[1:-1]
    band[2, :-1] = -stiff[1:-1]
    inner = solve_banded((1, 1), band, rhs)
    potential = np.concatenate([[0.0], inner, [bias]])
    return np.split(np.diff(potential) / step, np.cumsum(counts)[:-1])


def close(value, target, tolerance):
    assert abs(value / target - 1) < tolerance, (value, target)


# Flat interface: the bias formula must produce the wanted SiC field
F_ox = eps_s / eps_ox * F_s
W = eps0 * eps_s * F_s / (e * N)
V_sic = F_s * W / 2
V_ox = F_ox * t
oxide = (t, eps_ox, 0.0)
drift = (W, eps_s, e * N)
flat = minimise_energy([oxide, drift], V_sic + V_ox)
close(flat[0][-1], F_ox, 1e-3)
close(flat[1][0], F_s, 1e-3)
assert abs(flat[1][-1]) < 0.005 * MV

# Positive interface charge, with the SiC field held fixed
sheet = 1e12 * per_cm2 * e
shift = sheet / (eps0 * eps_ox)
charged = minimise_energy([oxide, drift], V_sic + (F_ox + shift) * t, sheet)
close(charged[0][-1], F_ox + shift, 1e-3)
close(charged[1][0], F_s, 1e-3)

# Partly shielding acceptor layer: peak SiC field stays at F_s, oxide at its limit
allowed = F_limit * eps_ox / eps_s
dose = eps0 * (eps_s * F_s - eps_ox * F_limit) / e
full_dose = eps0 * eps_s * F_s / e
d_p = 200 * nm
V_shield = F_limit * t + (allowed + F_s) / 2 * d_p + V_sic
shielded = minimise_energy([oxide, (d_p, eps_s, -e * dose / d_p), drift], V_shield)
close(shielded[0][-1], F_limit, 2e-3)
close(shielded[2][0], F_s, 1e-3)

# Punched-through layer of the 1200 V class
V_rated, L_rated, N_rated = 1200.0, 10 * um, 1e16 * per_cm3
F_rated = ((V_rated + e * N_rated * L_rated**2 / (2 * eps0 * eps_s))
           / (L_rated + t * eps_s / eps_ox))
F_ox_rated = eps_s / eps_ox * F_rated
rated = minimise_energy([oxide, (L_rated, eps_s, e * N_rated)], V_rated)
close(rated[1][0], F_rated, 1e-3)
close(rated[0][-1], F_ox_rated, 1e-3)
assert rated[1][-1] > 0

# Rounded trench corner: coaxial gate, oxide and SiC
a = 100 * nm
b = a + t
F_corner = F_ox * b / a
corner = minimise_energy([oxide, (500 * nm, eps_s, e * N)], 120.0, gate_radius=a)
close(corner[0][0] / corner[1][0], F_corner / F_s, 5e-3)

# Permittivity along the normal of a wafer cut 4 degrees away from the c axis
tilt = np.radians(4.0)
normal = np.array([np.sin(tilt), 0.0, np.cos(tilt)])
eps_normal = normal @ np.diag([eps_s, eps_s, eps_c]) @ normal
F_ox_c = eps_normal / eps_ox * F_s
aniso = minimise_energy([oxide, (500 * nm, eps_normal, e * N)], 150.0)
close(aniso[0][-1] / aniso[1][0], F_ox_c / F_s, 1e-3)

# Rough plane-junction avalanche field of 4H-SiC for a field along c, an empirical
# doping fit. Across c, the direction of eps_s, avalanche comes at a lower field:
# roughly 2.1 MV/cm in the rated case, which leaves no margin in that direction.
def avalanche_field(density):
    return 2.5 * MV / (1 - 0.25 * np.log10(density / (1e16 * per_cm3)))


# Tunnelling from the gate: effective triangular-barrier parameters
m_ox, barrier = 0.42 * m_e, 3.1 * e


def cold_current(F, phi):
    exponent = 4 * np.sqrt(2 * m_ox) * phi**1.5 / (3 * hbar * e * F)
    return e**3 * m_e * F**2 / (8 * pi * h * m_ox * phi) * np.exp(-exponent)


nodes, node_weights = np.polynomial.legendre.leggauss(100)
nodes, node_weights = (nodes + 1) / 2, node_weights / 2


def supply_current(F, phi, T):
    """Sum over electron energies, with the barrier action done by quadrature."""
    energy = np.linspace(-1.5 * e, 0.999 * phi, 10001)
    exit_point = (phi - energy) / (e * F)
    height = phi - energy[:, None] - e * F * exit_point[:, None] * nodes
    action = exit_point * (np.sqrt(2 * m_ox * height) @ node_weights)
    supply = kB * T * np.logaddexp(0.0, -energy / (kB * T))
    integrand = supply * np.exp(-2 * action / hbar)
    area = np.sum((integrand[1:] + integrand[:-1]) / 2 * np.diff(energy))
    return 4 * pi * e * m_e / h**3 * area


# The closed formula linearises the exponent in energy: an error of a few percent
J_cold = cold_current(F_ox, barrier)
J_near_zero = supply_current(F_ox, barrier, 20.0)
close(J_near_zero, J_cold, 0.05)
J_300 = supply_current(F_ox, barrier, 300.0)
J_448 = supply_current(F_ox, barrier, 448.0)
J_low_barrier = supply_current(F_ox, barrier - 0.1 * e, 300.0)
J_limit = supply_current(F_limit, barrier, 300.0)
J_corner = supply_current(F_corner, barrier, 300.0)
J_rated = supply_current(F_ox_rated, barrier, 300.0)
charge = 1.0 * per_cm2   # rough charge to breakdown, 1 C/cm2


def show(label, value, unit, form=".2f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Relative permittivity SiO2 (rough)", eps_ox, "", ".1f")
show("Relative permittivity 4H-SiC across c (rough)", eps_s, "", ".1f")
show("Permittivity ratio", eps_s / eps_ox, "", ".3f")
show("SiC field at interface", F_s / MV, "MV/cm")
show("Oxide field, formula", F_ox / MV, "MV/cm")
show("Oxide field, energy minimum", flat[0][-1] / MV, "MV/cm")
show("SiC field, energy minimum", flat[1][0] / MV, "MV/cm")
show("Oxide thickness", t / nm, "nm", ".0f")
show("Donor density", N / per_cm3, "cm^-3", ".1e")
show("Depletion width", W / um, "um")
show("Voltage across SiC", V_sic, "V", ".0f")
show("Voltage across oxide", V_ox, "V", ".1f")
show("Total blocking bias", V_sic + V_ox, "V", ".0f")
show("Rough avalanche field along c at this doping", avalanche_field(N) / MV, "MV/cm", ".1f")
show("Rough immediate oxide breakdown", F_fast / MV, "MV/cm", ".0f")
show("Rough long-term oxide limit", F_limit / MV, "MV/cm", ".1f")
show("Oxide field over long-term limit", F_ox / F_limit, "")
show("SiC field allowed by that limit", allowed / MV, "MV/cm")
show("Acceptor dose to reach the limit", dose / per_cm2, "cm^-2", ".2e")
show("Acceptor dose to end all field lines", full_dose / per_cm2, "cm^-2", ".2e")
show("Shield test layer thickness", d_p / nm, "nm", ".0f")
show("Shielded oxide field, energy minimum", shielded[0][-1] / MV, "MV/cm")
show("Rated case: bias", V_rated, "V", ".0f")
show("Rated case: layer thickness", L_rated / um, "um", ".0f")
show("Rated case: donor density", N_rated / per_cm3, "cm^-3", ".1e")
show("Rated case: SiC field", F_rated / MV, "MV/cm")
show("Rated case: oxide field", F_ox_rated / MV, "MV/cm")
show("Rated case: rough avalanche field along c", avalanche_field(N_rated) / MV, "MV/cm", ".1f")
show("Interface charge number", sheet / e / per_cm2, "cm^-2", ".1e")
show("Oxide field shift by that charge", shift / MV, "MV/cm")
show("Permittivity along c (rough)", eps_c, "", ".1f")
show("Permittivity along 4-degree normal", eps_normal, "", ".3f")
show("Oxide field with that permittivity", F_ox_c / MV, "MV/cm")
show("Gate corner radius", a / nm, "nm", ".0f")
show("Corner factor b/a", b / a, "")
show("Oxide field at gate corner", F_corner / MV, "MV/cm")
show("Tunnelling mass (effective)", m_ox / m_e, "m_e")
show("Gate barrier (effective)", barrier / e, "eV", ".1f")
show("Current, flat oxide, 0 K formula", J_cold / per_cm2, "A/cm2", ".1e")
show("Supply integral at 20 K over formula", J_near_zero / J_cold, "", ".3f")
show("Current, flat oxide, 300 K", J_300 / per_cm2, "A/cm2", ".1e")
show("Current, flat oxide, 448 K", J_448 / per_cm2, "A/cm2", ".1e")
show("Current factor for 0.1 eV lower barrier", J_low_barrier / J_300, "", ".1f")
show("Current at long-term limit, 300 K", J_limit / per_cm2, "A/cm2", ".1e")
show("Current in rated case, 300 K", J_rated / per_cm2, "A/cm2", ".1e")
show("Current at gate corner, 300 K", J_corner / per_cm2, "A/cm2", ".1e")
show("Rough charge to breakdown", charge / per_cm2, "C/cm2", ".0f")
show("Time to pass it, flat oxide, 300 K", charge / J_300 / 86400, "days", ".0f")
show("Time to pass it, gate corner, 300 K", charge / J_corner, "s", ".0f")
print("checks complete")
```

Printed output:

```
Relative permittivity SiO2 (rough): 3.9
Relative permittivity 4H-SiC across c (rough): 9.7
Permittivity ratio: 2.487
SiC field at interface: 3.00 MV/cm
Oxide field, formula: 7.46 MV/cm
Oxide field, energy minimum: 7.46 MV/cm
SiC field, energy minimum: 3.00 MV/cm
Oxide thickness: 50 nm
Donor density: 5.0e+16 cm^-3
Depletion width: 3.22 um
Voltage across SiC: 482 V
Voltage across oxide: 37.3 V
Total blocking bias: 520 V
Rough avalanche field along c at this doping: 3.0 MV/cm
Rough immediate oxide breakdown: 10 MV/cm
Rough long-term oxide limit: 4.0 MV/cm
Oxide field over long-term limit: 1.87
SiC field allowed by that limit: 1.61 MV/cm
Acceptor dose to reach the limit: 7.46e+12 cm^-2
Acceptor dose to end all field lines: 1.61e+13 cm^-2
Shield test layer thickness: 200 nm
Shielded oxide field, energy minimum: 4.00 MV/cm
Rated case: bias: 1200 V
Rated case: layer thickness: 10 um
Rated case: donor density: 1.0e+16 cm^-3
Rated case: SiC field: 2.11 MV/cm
Rated case: oxide field: 5.24 MV/cm
Rated case: rough avalanche field along c: 2.5 MV/cm
Interface charge number: 1.0e+12 cm^-2
Oxide field shift by that charge: 0.46 MV/cm
Permittivity along c (rough): 10.3
Permittivity along 4-degree normal: 10.297
Oxide field with that permittivity: 7.92 MV/cm
Gate corner radius: 100 nm
Corner factor b/a: 1.50
Oxide field at gate corner: 11.19 MV/cm
Tunnelling mass (effective): 0.42 m_e
Gate barrier (effective): 3.1 eV
Current, flat oxide, 0 K formula: 5.7e-07 A/cm2
Supply integral at 20 K over formula: 0.972
Current, flat oxide, 300 K: 7.4e-07 A/cm2
Current, flat oxide, 448 K: 1.1e-06 A/cm2
Current factor for 0.1 eV lower barrier: 4.8
Current at long-term limit, 300 K: 3.6e-19 A/cm2
Current in rated case, 300 K: 5.6e-13 A/cm2
Current at gate corner, 300 K: 6.8e-02 A/cm2
Rough charge to breakdown: 1 C/cm2
Time to pass it, flat oxide, 300 K: 16 days
Time to pass it, gate corner, 300 K: 15 s
checks complete
```
